# The Bohm Criterion from the Linearized Sheath Equation: verification in Python

```python
"""Bohm criterion for a planar, collisionless, source-free dc sheath.

Result under test: with cold singly charged ions and Boltzmann electrons, a
monotonic sheath joined to a field-free quasineutral plasma needs an entry
speed u0 >= sqrt(T/M).  The linearized Poisson equation is
    phi'' = kappa^2 phi,  kappa^2 = 4 pi n0 [1/T - 1/(M u0^2)].
Atomic units inside: T electron temperature (energy), M ion mass, n0 density
at the edge, phi potential (zero at the edge, negative in the sheath),
chi = -phi/T, debye = sqrt(T/(4 pi n0)), sound = sqrt(T/M).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from pyscf.data import elements

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] / const.angstrom
SPEED_SI = const.physical_constants["atomic unit of velocity"][0]

# Chosen plasma parameters; the tantalum mass is taken from the pyscf table.
T_eV = 3.0
n0_ang = 1.0e-14
mass_u = elements.MASSES[elements.ELEMENTS.index("Ta")]
T = T_eV / HARTREE_EV
n0 = n0_ang * BOHR_ANG**3
M = mass_u * const.atomic_mass / const.m_e - 1.0   # one electron removed
debye = np.sqrt(T / (4 * np.pi * n0))
sound = np.sqrt(T / M)


def ion_density(phi, u0):
    return n0 / np.sqrt(1 - 2 * phi / (M * u0**2))


def electron_density(phi):
    return n0 * np.exp(phi / T)


def net_density(phi, u0):
    return ion_density(phi, u0) - electron_density(phi)


def kappa_squared(u0):
    return 4 * np.pi * n0 * (1 / T - 1 / (M * u0**2))


def stress_gain(phi, u0):
    """Derived gain of phi'^2/(8 pi) between the edge and potential phi."""
    ions = M * u0**2 * (np.sqrt(1 - 2 * phi / (M * u0**2)) - 1)
    return n0 * (ions + T * (np.exp(phi / T) - 1))


def poisson_rhs(s, y, u0):
    """Full Poisson equation for chi, with s = x/debye."""
    return [y[1], 4 * np.pi * debye**2 * net_density(-T * y[0], u0) / T]


# Debye length: atomic-unit formula against the SI definition.
debye_si = np.sqrt(const.epsilon_0 * T_eV * const.e
                   / (n0_ang * 1e30 * const.e**2))
assert abs(debye * BOHR_ANG * const.angstrom / debye_si - 1) < 1e-7

# Ion density from the spacing of ions launched at equal time intervals
# into phi = -T (x/debye)^2 / 2, moved by Newton's law.
u_launch = 0.9 * sound
time_unit = debye / sound
interval = 1e-3 * time_unit
launch = solve_ivp(lambda t, y: [y[1], T * y[0] / (debye**2 * M)],
                   (0, 1.6 * time_unit), [0.0, u_launch], method="DOP853",
                   rtol=1e-11, atol=[1e-6, 1e-16],
                   max_step=0.05 * time_unit, dense_output=True)
assert launch.success
for fraction in (0.3, 0.8, 1.4):
    t_mid = fraction * time_unit
    x_back = launch.sol(t_mid - interval / 2)[0]
    x_front = launch.sol(t_mid + interval / 2)[0]
    density_counted = n0 * u_launch * interval / (x_front - x_back)
    phi_mid = -T * ((x_back + x_front) / (2 * debye))**2 / 2
    assert abs(density_counted / ion_density(phi_mid, u_launch) - 1) < 1e-5

# Electron density from orbits: Maxwellian electrons climb the barrier,
# are reflected, and each contributes flux/speed on both passes.
for chi in (0.1, 1.0, 3.0):
    v_min = np.sqrt(2 * T * chi)

    def orbit_weight(v):
        maxwell = np.exp(-v**2 / (2 * T)) / np.sqrt(2 * np.pi * T)
        return 2 * maxwell * v / np.sqrt(v + v_min)

    fraction = quad(orbit_weight, v_min, v_min + 12 * np.sqrt(T),
                    weight="alg", wvar=(-0.5, 0), epsabs=1e-11)[0]
    assert abs(fraction / (electron_density(-T * chi) / n0) - 1) < 1e-6


# Threshold from a root search on the numerical charge response.
def charge_response(entry_energy):
    u0 = np.sqrt(2 * entry_energy / M)
    step = 1e-4 * T
    return (net_density(step, u0) - net_density(-step, u0)) / (2 * step * n0)


threshold_energy = brentq(charge_response, 0.1 * T, 5 * T)
threshold_speed = np.sqrt(2 * threshold_energy / M)
assert abs(threshold_speed / sound - 1) < 1e-6


# Growth constant from the full equation at tiny amplitude: for any solution
# of y'' = K y, [y(s+h) + y(s-h)]/(2 y(s)) is cosh(h sqrt(K)).
def measured_kappa_squared(u0):
    run = solve_ivp(poisson_rhs, (0, 4), [0.0, 1e-6], args=(u0,),
                    method="DOP853", rtol=1e-10, atol=1e-16,
                    t_eval=[2.0, 3.0, 4.0])
    assert run.success
    y = run.y[0]
    ratio = (y[0] + y[2]) / (2 * y[1])
    scaled = np.arccosh(ratio)**2 if ratio > 1 else -np.arccos(ratio)**2
    return scaled / debye**2


slow, fast = 0.8 * sound, 1.2 * sound
K_slow, K_fast = measured_kappa_squared(slow), measured_kappa_squared(fast)
assert K_slow < 0 < K_fast
assert abs(K_slow / kappa_squared(slow) - 1) < 1e-4
assert abs(K_fast / kappa_squared(fast) - 1) < 1e-4


# Full nonlinear profile, followed until it turns back or reaches chi = 5.
def follow_profile(u0, edge_slope):
    def turns_back(s, y, u0):
        return y[1]

    def reaches_wall(s, y, u0):
        return y[0] - 5.0

    turns_back.terminal = True
    reaches_wall.terminal = True
    run = solve_ivp(poisson_rhs, (0, 500), [0.0, edge_slope], args=(u0,),
                    method="DOP853", rtol=1e-10, atol=1e-13,
                    events=[turns_back, reaches_wall])
    assert run.status == 1
    return len(run.t_events[1]) == 1, run.y[:, -1]


seed = 1e-3
assert not follow_profile(slow, seed)[0]
for u0 in (sound, fast):
    reached, (chi_end, slope_end) = follow_profile(u0, seed)
    assert reached
    # The derived first integral against the integrated profile.
    gain = (T / debye)**2 * (slope_end**2 - seed**2) / (8 * np.pi)
    assert abs(gain / stress_gain(-T * chi_end, u0) - 1) < 1e-6

# Sign of the space charge beyond linear order.
chi_scan = np.logspace(-3, 2, 400)
for factor in (1.0, 1.2, 3.0):
    assert np.all(net_density(-T * chi_scan, factor * sound) > 0)
assert net_density(-1e-3 * T, slow) < 0
assert stress_gain(-1e-2 * T, slow) < 0

# Equality: net charge is quadratic, and the tail follows chi = 6/s^2.
assert abs(net_density(-1e-3 * T, sound) / n0 / 1e-6 - 1) < 5e-3
mp.mp.dps = 30
chi_far, chi_near = mp.mpf("1e-4"), mp.mpf("4e-4")
tail_numeric = float(mp.quad(
    lambda c: 1 / mp.sqrt(2 * (mp.sqrt(1 + 2 * c) + mp.exp(-c) - 2)),
    [chi_far, 2 * chi_far, chi_near]))
tail_formula = float(mp.sqrt(6 / chi_far) - mp.sqrt(6 / chi_near))
assert abs(tail_numeric / tail_formula - 1) < 1e-3

# A finite edge field can carry slower ions through: find its least value.
u_near = 0.9 * sound
chi_barrier = brentq(lambda c: net_density(-T * c, u_near) / n0, 0.05, 1.0)
least_field = np.sqrt(-8 * np.pi * stress_gain(-T * chi_barrier, u_near))
least_slope = least_field * debye / T
assert follow_profile(u_near, 1.02 * least_slope)[0]
assert not follow_profile(u_near, 0.98 * least_slope)[0]

# Worked example.
debye_ang = debye * BOHR_ANG
to_ang_ps = SPEED_SI * 1e-2                       # 1 m/s = 0.01 angstrom/ps
print(f"Electron temperature: {T_eV:.1f} eV")
print(f"Edge density: {n0_ang:.1e} per cubic angstrom")
print(f"Tantalum atomic mass: {mass_u:.3f} u")
print(f"Debye length: {debye_ang:.4e} angstrom")
print(f"Threshold energy, root search: {threshold_energy*HARTREE_EV:.5f} eV")
print(f"Threshold speed, root search: {threshold_speed*to_ang_ps:.4f}"
      " angstrom/ps")
print(f"Threshold speed, sqrt(T/M): {sound*to_ang_ps:.4f} angstrom/ps")
print(f"Threshold speed, converted: {sound*SPEED_SI:.1f} m/s")
drop = 0.1 * T
print(f"Potential drop for the density comparison: {drop*HARTREE_EV:.2f} eV")
print(f"Electron density / n0 there: {electron_density(-drop)/n0:.4f}")
for factor in (0.8, 1.0, 1.2):
    u0 = factor * sound
    print(f"Entry at {factor:.1f} c_s: energy {M*u0**2/2*HARTREE_EV:.3f} eV")
    print(f"  ion density / n0 after the drop: {ion_density(-drop, u0)/n0:.4f}")
    print(f"  net density / n0 after the drop: {net_density(-drop, u0)/n0:+.4f}")
    print(f"  kappa^2 debye^2, formula: {kappa_squared(u0)*debye**2:+.4f}")
print(f"kappa^2 debye^2 at 0.8 c_s, integrated: {K_slow*debye**2:+.4f}")
print(f"kappa^2 debye^2 at 1.2 c_s, integrated: {K_fast*debye**2:+.4f}")
wavelength = 2 * np.pi / np.sqrt(-K_slow) * BOHR_ANG
growth_length = BOHR_ANG / np.sqrt(K_fast)
print(f"Wavelength at 0.8 c_s, integrated: {wavelength:.4e} angstrom")
print(f"Growth length at 1.2 c_s, integrated: {growth_length:.4e} angstrom")
print(f"Tail at c_s, start of drop: {float(chi_far)*T_eV:.4f} eV")
print(f"Tail at c_s, end of drop: {float(chi_near)*T_eV:.4f} eV")
print(f"Tail distance, quadrature: {tail_numeric*debye_ang:.4e} angstrom")
print(f"Tail distance, 6/s^2 law: {tail_formula*debye_ang:.4e} angstrom")
print(f"Entry at 0.9 c_s: energy {M*u_near**2/2*HARTREE_EV:.3f} eV")
print(f"  drop at which net charge changes sign: {chi_barrier*T_eV:.4f} eV")
print(f"  least edge field times Debye length: {least_slope*T_eV:.4f} eV")
print(f"  least edge force on an ion: {least_slope*T_eV/debye_ang:.3e}"
      " eV/angstrom")
print("finished without a failed check")
```

It prints:

```
Electron temperature: 3.0 eV
Edge density: 1.0e-14 per cubic angstrom
Tantalum atomic mass: 180.948 u
Debye length: 1.2876e+06 angstrom
Threshold energy, root search: 1.50000 eV
Threshold speed, root search: 12.6478 angstrom/ps
Threshold speed, sqrt(T/M): 12.6478 angstrom/ps
Threshold speed, converted: 1264.8 m/s
Potential drop for the density comparison: 0.30 eV
Electron density / n0 there: 0.9048
Entry at 0.8 c_s: energy 0.960 eV
  ion density / n0 after the drop: 0.8729
  net density / n0 after the drop: -0.0320
  kappa^2 debye^2, formula: -0.5625
Entry at 1.0 c_s: energy 1.500 eV
  ion density / n0 after the drop: 0.9129
  net density / n0 after the drop: +0.0080
  kappa^2 debye^2, formula: +0.0000
Entry at 1.2 c_s: energy 2.160 eV
  ion density / n0 after the drop: 0.9370
  net density / n0 after the drop: +0.0322
  kappa^2 debye^2, formula: +0.3056
kappa^2 debye^2 at 0.8 c_s, integrated: -0.5625
kappa^2 debye^2 at 1.2 c_s, integrated: +0.3056
Wavelength at 0.8 c_s, integrated: 1.0787e+07 angstrom
Growth length at 1.2 c_s, integrated: 2.3293e+06 angstrom
Tail at c_s, start of drop: 0.0003 eV
Tail at c_s, end of drop: 0.0012 eV
Tail distance, quadrature: 1.5773e+08 angstrom
Tail distance, 6/s^2 law: 1.5770e+08 angstrom
Entry at 0.9 c_s: energy 1.215 eV
  drop at which net charge changes sign: 0.6114 eV
  least edge field times Debye length: 0.1512 eV
  least edge force on an ion: 1.174e-07 eV/angstrom
finished without a failed check
```
